**Barrier spectrum from imprint: thermal blur and regularized inversion**

The program studies the imprint voltage $V(t)=\int g(E)[1-\exp(-\nu t\,e^{-E/kT})]\,dE$, where $g$ is imprint per unit barrier energy, $E$ the barrier, $\nu$ the attempt frequency and $kT$ the thermal energy. From the emptying curve of one sharp barrier it asserts that logarithmic differentiation gives a full width at half maximum of 2.446 $kT$, and it also asserts the peak, area, mean, variance and Fourier modulus of the blur. The separation at which two equal sharp lines merge, 2.02 $kT$, is found both by a search for the dip and from the tangency equations. In the example, two barrier groups 85 meV apart give a single maximum after noise-free differentiation. Non-negative inversion with a second-difference penalty separates them in all five noise realizations at 0.1 mV, with a mean error, relative to the norm of the true spectrum, of 0.13 against 0.66 for differentiation. The program asserts the optimality conditions of each final inversion, and bounds on the recovered positions, weights, width and error at the lower noise. At 1.0 mV the groups are still separated in all five runs, but the mean relative error rises to 0.36. It also sizes field feedback, tunnelling, and errors in temperature and attempt frequency.

## Numerical verification

```python
"""
Imprint voltage of independent first-order traps at fixed temperature:
    V(t) = integral g(E) [1 - exp(-nu t exp(-E/kT))] dE.
Result under test: dV/dln(t), plotted against E* = kT ln(nu t), is g blurred
by K(x) = exp(x - exp(x)), x = (E* - E)/kT, whose full width at half maximum
is 2.446; a non-negative smooth inversion recovers g with less blur.
g: imprint per barrier energy (mV/meV), E: barrier (meV), nu: attempt
frequency (1/s), kT: thermal energy (meV), t: time (s).
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import nnls, fsolve
from scipy.special import lambertw

# ---------- the blur of one sharp barrier, from the emptying curve ----------
h = 1e-3
x = np.arange(-40.0, 8.0, h)
slope = np.gradient(-np.expm1(-np.exp(x)), h)
top = int(np.argmax(slope))
half = slope[top] / 2
left = np.interp(half, slope[:top], x[:top])
right = np.interp(half, slope[top:][::-1], x[top:][::-1])
width_numeric = right - left
u_low = -lambertw(-0.5 / np.e, 0).real
u_high = -lambertw(-0.5 / np.e, -1).real
width_formula = np.log(u_high / u_low)
assert abs(width_numeric - width_formula) < 1e-4
assert abs(width_formula - 2.45) < 0.01
assert abs(x[top]) < 2 * h and abs(slope[top] - np.exp(-1)) < 1e-5
area = slope.sum() * h
mean_x = (x * slope).sum() * h
var_x = ((x - mean_x) ** 2 * slope).sum() * h
assert abs(area - 1) < 1e-5
assert abs(mean_x + np.euler_gamma) < 1e-4
assert abs(var_x - np.pi ** 2 / 6) < 1e-4


def transfer(w):
    return np.sqrt(np.pi * w / np.sinh(np.pi * w))


for w in (0.5, 1.0, 2.0, 3.0):
    direct = abs((slope * np.exp(-1j * w * x)).sum() * h)
    assert abs(direct - transfer(w)) < 1e-5


# ---------- separation at which two equal sharp lines merge ----------
def has_dip(s):
    z = np.arange(-3.0, s + 3.0, 0.002)
    f = np.exp(z - np.exp(z)) + np.exp(z - s - np.exp(z - s))
    d = np.diff(f)
    return bool(np.any((d[:-1] < 0) & (d[1:] > 0)))


lo, hi = 1.5, 3.0
assert not has_dip(lo) and has_dip(hi)
for _ in range(25):
    mid = (lo + hi) / 2
    lo, hi = (lo, mid) if has_dip(mid) else (mid, hi)
merge_numeric = hi


def tangency(p):
    u, a = p
    return [(u - 1) * np.exp(-u) - a * (1 - a * u) * np.exp(-a * u),
            (2 - u) * np.exp(-u) + a * a * (2 - a * u) * np.exp(-a * u)]


root = fsolve(tangency, [5.9, 0.132], xtol=1e-12)
merge_formula = -np.log(root[1])
assert abs(merge_numeric - merge_formula) < 0.01

# ---------- example: 10 nm hafnium zirconium oxide capacitor ----------
temperature = 358.15
nu = 1e13
thickness_nm = 10.0
kT = const.k * temperature / const.e * 1e3
centres = np.array([1000.0, 1085.0])
weights = np.array([20.0, 60.0])
spread = 12.0
noise = 0.1


def true_spectrum(E):
    z = (np.asarray(E)[:, None] - centres) / spread
    return (np.exp(-z * z / 2) @ weights) / (spread * np.sqrt(2 * np.pi))


def emptied(log_t, E):
    arg = np.log(nu) + np.asarray(log_t)[:, None] - np.asarray(E) / kT
    return -np.expm1(-np.exp(arg))


fine_E = np.arange(900.0, 1186.0, 1.0)
fine_g = true_spectrum(fine_E)


def imprint(log_t):
    return emptied(log_t, fine_E) @ fine_g


# differentiation without noise: its best case
star = np.arange(0.0, 1500.0, 0.5)
diff_g = np.gradient(imprint(star / kT - np.log(nu)), star)
norm = diff_g.sum()
diff_mean = (star * diff_g).sum() / norm
diff_var = ((star - diff_mean) ** 2 * diff_g).sum() / norm
true_mean = (fine_E * fine_g).sum() / fine_g.sum()
true_var = ((fine_E - true_mean) ** 2 * fine_g).sum() / fine_g.sum()
assert abs(diff_mean - (true_mean - np.euler_gamma * kT)) < 0.05
assert abs(diff_var - (true_var + np.pi ** 2 / 6 * kT ** 2)) < 1.0


def count_maxima(f):
    d = np.diff(f)
    tops = (d[:-1] > 0) & (d[1:] <= 0) & (f[1:-1] > 1e-3 * f.max())
    return int(tops.sum())


true_maxima = count_maxima(true_spectrum(star))
diff_maxima = count_maxima(diff_g)
assert true_maxima == 2 and diff_maxima == 1

# ---------- regularized non-negative inversion ----------
log_t = np.linspace(np.log(1e-2), np.log(1e5), 141)
step = 5.0
grid = np.arange(780.0, 1280.0 + step / 2, step)
n = len(grid)
kernel = step * emptied(log_t, grid)
second_diff = -2 * np.eye(n) + np.eye(n, k=1) + np.eye(n, k=-1)
clean = imprint(log_t)
grid_error = np.abs(kernel @ true_spectrum(grid) - clean).max()
assert grid_error < noise / 10


def invert(data, sigma):
    A, b = kernel / sigma, data / sigma
    U = np.linalg.svd(A, full_matrices=False)[0]
    modes = int(np.sum(np.abs(U.T @ b) > 3))
    y = np.concatenate([b, np.zeros(n)])

    def solve(lam):
        M = np.vstack([A, lam * second_diff])
        g = nnls(M, y, maxiter=20000)[0]
        return g, np.sum((A @ g - b) ** 2), M

    floor = solve(0.1)[1]
    a, c = -1.0, 5.0
    assert solve(10.0 ** c)[1] > floor + modes
    for _ in range(12):
        m = (a + c) / 2
        if solve(10.0 ** m)[1] > floor + modes:
            c = m
        else:
            a = m
    g, chi2, M = solve(10.0 ** a)
    # optimality: zero gradient where g > 0, non-negative where g = 0
    grad = M.T @ (M @ g - y)
    tol = 1e-7 * np.abs(M.T @ y).max()
    assert grad.min() > -tol and np.abs(grad[g > 0]).max() < tol
    return g, 10.0 ** a, modes, chi2


def analyse(g):
    """strong peak, its width, weak peak, strong-line weight (nan if merged)"""
    p = int(np.argmax(g))
    i, j = p, p
    while i > 0 and g[i] > g[p] / 2:
        i -= 1
    while j < n - 1 and g[j] > g[p] / 2:
        j += 1
    e_lo = grid[i] + step * (g[p] / 2 - g[i]) / (g[i + 1] - g[i])
    e_hi = grid[j] - step * (g[p] / 2 - g[j]) / (g[j - 1] - g[j])
    cand = [k for k in range(1, p) if g[k] > g[k - 1] and g[k] >= g[k + 1]
            and g[k] > 0.1 * g[p] and grid[p] - grid[k] > 40]
    if not cand:
        return grid[p], e_hi - e_lo, np.nan, np.nan
    q = max(cand, key=lambda k: g[k])
    v = q + int(np.argmin(g[q:p + 1]))
    strong = step * (g[v + 1:].sum() + g[v] / 2)
    return grid[p], e_hi - e_lo, grid[q], strong


truth = true_spectrum(grid)


def rel_error(g):
    return np.linalg.norm(g - truth) / np.linalg.norm(truth)


rng = np.random.default_rng(1)
runs = 5


def campaign(sigma):
    out, rows = [], []
    for _ in range(runs):
        res = invert(clean + sigma * rng.standard_normal(len(log_t)), sigma)
        out.append(res)
        rows.append(analyse(res[0]) + (rel_error(res[0]), step * res[0].sum()))
    return out, np.array(rows)


low_out, low = campaign(noise)
high_out, high = campaign(10 * noise)
resolved_low = int(np.isfinite(low[:, 2]).sum())
resolved_high = int(np.isfinite(high[:, 2]).sum())
diff_on_grid = np.interp(grid, star, diff_g)
diff_error = rel_error(diff_on_grid)
assert resolved_low >= 4
assert abs(low[:, 0].mean() - centres[1]) < 15
assert abs(np.nanmean(low[:, 2]) - centres[0]) < 20
assert abs(np.nanmean(low[:, 3]) - weights[1]) < 6
assert abs(low[:, 5].mean() - weights.sum()) < 1
assert low[:, 1].mean() < width_formula * kT
assert low[:, 4].mean() < 0.75 * diff_error
assert high[:, 4].mean() > low[:, 4].mean()

# ---------- sizes of neglected effects ----------
permittivity = 30.0
hop_nm, charge = 0.14, 2.0
field_change = weights.sum() * 1e-3 / thickness_nm          # V/nm
rise_plain = charge * hop_nm * field_change * 1e3           # meV
rise_bound = rise_plain * (permittivity + 2) / 3            # Lorentz field


def feedback_curve(rise):
    """barriers grow in proportion to the imprint already built up"""
    lt = np.arange(np.log(1e-4), np.log(1e6), 0.005)
    t = np.exp(lt)
    left_over = np.ones_like(fine_E)
    v, previous, out = 0.0, 0.0, []
    for now in t:
        rate = nu * np.exp(-(fine_E + rise * v / weights.sum()) / kT)
        left_over = left_over * np.exp(-(now - previous) * rate)
        v = float(fine_g @ (1 - left_over))
        previous = now
        out.append(v)
    return lt, np.array(out)


peaks = []
for rise in (0.0, rise_plain, rise_bound):
    lt, v = feedback_curve(rise)
    if rise == 0.0:
        assert np.abs(v - imprint(lt)).max() < 1e-6
    peaks.append(kT * (np.log(nu) + lt[np.argmax(np.gradient(v, lt))]))
shift_plain, shift_bound = peaks[1] - peaks[0], peaks[2] - peaks[0]
assert 0 < shift_plain < shift_bound < rise_bound

quantum = const.h * nu / const.e * 1e3                      # meV
wigner = 1 + (quantum / kT) ** 2 / 24
wigner_shift = kT * np.log(wigner)
electron_mass = 0.2
kappa = np.sqrt(2 * electron_mass * const.m_e * centres[1] * 1e-3
                * const.e) / const.hbar * 1e-9              # 1/nm
tunnel_reach = centres[1] / kT / (2 * kappa)
kelvin_shift = centres[1] / temperature
sheet = permittivity * const.epsilon_0 * weights.sum() * 1e-3 \
    / (thickness_nm * 1e-9) * 100                           # uC/cm2

# ---------- output ----------
print(f"blur FWHM: numeric {width_numeric:.4f}, formula {width_formula:.4f} kT")
print(f"half-height roots u: {u_low:.4f} and {u_high:.4f}")
print(f"blur mean {mean_x:.4f} kT, variance {var_x:.4f} (kT)^2")
print(f"equal sharp lines merge below {merge_formula:.3f} kT "
      f"(brute force {merge_numeric:.3f})")
print("transfer |Gamma(1+iw)| at w=1,2,3,4: "
      + ", ".join(f"{transfer(w):.4f}" for w in (1., 2., 3., 4.)))
print(f"T = {temperature:.2f} K, kT = {kT:.2f} meV, nu = {nu:.0e} 1/s")
print(f"blur FWHM at this T: {width_formula * kT:.1f} meV")
print(f"barriers {centres[0]:.0f}, {centres[1]:.0f} meV; std {spread:.0f} meV; "
      f"FWHM {spread * np.sqrt(8 * np.log(2)):.1f} meV")
print(f"line weights {weights[0]:.0f}, {weights[1]:.0f} mV; film "
      f"{thickness_nm:.0f} nm; separation {np.diff(centres)[0] / kT:.2f} kT")
print("emptying times 1/rate: " + ", ".join(
    f"{np.exp(E / kT) / nu:.1f} s" for E in centres))
print(f"time window {np.exp(log_t[0]):.2g} to {np.exp(log_t[-1]):.2g} s, "
      f"{len(log_t)} points")
print(f"barrier window {kT * (np.log(nu) + log_t[0]):.0f} to "
      f"{kT * (np.log(nu) + log_t[-1]):.0f} meV; grid step {step:.0f} meV")
for t in (1., 10., 100., 1000., 10000.):
    print(f"imprint at {t:.0f} s: {imprint([np.log(t)])[0]:.2f} mV")
print(f"centroid: true {true_mean:.2f}, differentiated {diff_mean:.2f} meV")
print(f"std: true {true_var ** .5:.2f}, differentiated {diff_var ** .5:.2f} meV")
print(f"maxima: true {true_maxima}, differentiated {diff_maxima}")
print(f"relative error of noise-free differentiation: {diff_error:.3f}")
for s, out, r, k in ((noise, low_out, low, resolved_low),
                     (10 * noise, high_out, high, resolved_high)):
    print(f"noise {s:.1f} mV: two lines resolved in {k} of {runs} runs")
    print(f"  mean strong peak {r[:, 0].mean():.1f} meV, "
          f"FWHM {r[:, 1].mean():.1f} meV")
    if k:
        print(f"  mean weak peak {np.nanmean(r[:, 2]):.1f} meV, "
              f"strong weight {np.nanmean(r[:, 3]):.1f} mV (resolved runs)")
    print(f"  mean relative error {r[:, 4].mean():.3f}, "
          f"total weight {r[:, 5].mean():.2f} mV")
    print(f"  run 1: lambda {out[0][1]:.3g} (mV, meV units), "
          f"modes {out[0][2]}, chi2 {out[0][3]:.1f}")
print("E (meV): true, differentiated, inverted run 1 (mV/meV)")
for E in (940, 970, 1000, 1020, 1040, 1060, 1085, 1110, 1140):
    k = int(np.argmin(np.abs(grid - E)))
    print(f"  {grid[k]:.0f}: {truth[k]:.3f}, {diff_on_grid[k]:.3f}, "
          f"{low_out[0][0][k]:.3f}")
print(f"imprint field {field_change * 10:.3f} MV/cm; equivalent sheet charge "
      f"{sheet:.3f} uC/cm2 (permittivity {permittivity:.0f})")
print(f"vacancy charge {charge:.0f} e, half hop {hop_nm:.2f} nm: barrier rise "
      f"{rise_plain:.2f} meV, Lorentz bound {rise_bound:.1f} meV")
print(f"feedback shift of differentiated peak: {shift_plain:.2f} meV, "
      f"Lorentz bound {shift_bound:.1f} meV")
print(f"atomic tunnelling: rate factor {wigner:.3f}, "
      f"apparent barrier shift {wigner_shift:.2f} meV")
print(f"barrier error: {kelvin_shift:.2f} meV per K at fixed rate; "
      f"{kT * np.log(10):.1f} meV per decade of nu")
print(f"electronic trap of equal depth, mass {electron_mass:.1f} m_e: "
      f"tunnelling wins within {tunnel_reach:.1f} nm")
print("all tests passed")
```

Printed output:

```
blur FWHM: numeric 2.4464, formula 2.4464 kT
half-height roots u: 0.2320 and 2.6783
blur mean -0.5772 kT, variance 1.6449 (kT)^2
equal sharp lines merge below 2.024 kT (brute force 2.024)
transfer |Gamma(1+iw)| at w=1,2,3,4: 0.5216, 0.1532, 0.0390, 0.0094
T = 358.15 K, kT = 30.86 meV, nu = 1e+13 1/s
blur FWHM at this T: 75.5 meV
barriers 1000, 1085 meV; std 12 meV; FWHM 28.3 meV
line weights 20, 60 mV; film 10 nm; separation 2.75 kT
emptying times 1/rate: 11.8 s, 185.3 s
time window 0.01 to 1e+05 s, 141 points
barrier window 782 to 1279 meV; grid step 5 meV
imprint at 1 s: 2.08 mV
imprint at 10 s: 14.87 mV
imprint at 100 s: 45.58 mV
imprint at 1000 s: 79.19 mV
imprint at 10000 s: 80.00 mV
centroid: true 1063.75, differentiated 1045.94 meV
std: true 38.71, differentiated 55.37 meV
maxima: true 2, differentiated 1
relative error of noise-free differentiation: 0.656
noise 0.1 mV: two lines resolved in 5 of 5 runs
  mean strong peak 1085.0 meV, FWHM 35.3 meV
  mean weak peak 1000.0 meV, strong weight 60.5 mV (resolved runs)
  mean relative error 0.130, total weight 80.01 mV
  run 1: lambda 19.9 (mV, meV units), modes 15, chi2 122.0
noise 1.0 mV: two lines resolved in 5 of 5 runs
  mean strong peak 1084.0 meV, FWHM 48.6 meV
  mean weak peak 995.0 meV, strong weight 63.7 mV (resolved runs)
  mean relative error 0.364, total weight 80.23 mV
  run 1: lambda 22.8 (mV, meV units), modes 10, chi2 134.9
E (meV): true, differentiated, inverted run 1 (mV/meV)
  940: 0.000, 0.103, 0.000
  970: 0.029, 0.216, 0.014
  1000: 0.665, 0.345, 0.620
  1020: 0.166, 0.391, 0.159
  1040: 0.004, 0.440, 0.000
  1060: 0.228, 0.560, 0.364
  1085: 1.995, 0.666, 1.715
  1110: 0.228, 0.442, 0.309
  1140: 0.000, 0.068, 0.000
imprint field 0.080 MV/cm; equivalent sheet charge 0.213 uC/cm2 (permittivity 30)
vacancy charge 2 e, half hop 0.14 nm: barrier rise 2.24 meV, Lorentz bound 23.9 meV
feedback shift of differentiated peak: 1.08 meV, Lorentz bound 10.6 meV
atomic tunnelling: rate factor 1.075, apparent barrier shift 2.23 meV
barrier error: 3.03 meV per K at fixed rate; 71.1 meV per decade of nu
electronic trap of equal depth, mass 0.2 m_e: tunnelling wins within 7.4 nm
all tests passed
```
